\section*{Force theorem for magnetic anisotropy and the order of self-consistency corrections}

\section{One electron in two orbitals}

Take one electron with its spin held along a unit vector $\mathbf n$ at angle $\theta$ to $z$, and two real orbitals split by $\Delta$, described by Pauli matrices $\tau_i$. Between real orbitals $L_z$ is imaginary; let $L_z=\tau_y$, and let $L_x$, $L_y$ vanish in this pair. Spin-orbit coupling of strength $\xi$ adds $s\tau_y$ with $s=\frac12\xi\cos\theta$. A mean-field energy $\frac12K(p-1)^2$ depends on the charge imbalance $p=\langle\tau_z\rangle$, which is 1 at $\xi=0$, where its potential vanishes. For the state with $\langle\tau_z\rangle=\cos\alpha$, $\langle\tau_y\rangle=-\sin\alpha$,
\begin{equation}
E(\alpha)=-\tfrac12\Delta\cos\alpha-s\sin\alpha+\tfrac12K(1-\cos\alpha)^2 .
\end{equation}
The first two terms are the one-electron energy in the frozen potential. For small $\alpha$ they equal $-\Delta/2+\Delta\alpha^2/4-s\alpha$, with minimum $-\Delta/2-s^2/\Delta$ at $\alpha=2s/\Delta$. There $p-1=-\alpha^2/2=-2s^2/\Delta^2$, and the last term is $2Ks^4/\Delta^4$; its slope, of order $s^3$, shifts $\alpha$ by $O(s^3)$ and the energy by $O(s^6)$. The frozen eigenvalue gives the $\xi^2\cos^2\theta$ anisotropy with an error of order $\xi^4$, because the density changes at second order. For real orbitals $\phi_1,\phi_2$ it is $\frac12(1+p)\phi_1^2+\frac12(1-p)\phi_2^2+\langle\tau_x\rangle\phi_1\phi_2$; the imaginary mixing amplitude keeps $\langle\tau_x\rangle=0$, and $p-1$ is quadratic in $s$.

Now let the coupling be real, $s\tau_x$, and the mean field act on the quantity it drives, $\frac12K'\langle\tau_x\rangle^2=\frac12K'\sin^2\alpha$. Then $E\simeq-\Delta/2+(\Delta/4+K'/2)\alpha^2-s\alpha$, with minimum $-\Delta/2-s^2/(\Delta+2K')$. The error of the frozen value, $2K's^2/[\Delta(\Delta+2K')]$, is of order $s^2$, like the signal. Both situations occur in a ferromagnet.

\section{Setting and statement}

At temperature $T$ and electron number $N$ the free energy is the stationary value, over one-particle density matrices $\rho$ with $\mathrm{Tr}\rho=N$, of
\begin{equation}
\mathcal F[\rho]=\mathrm{Tr}\,\rho(h+\xi V_{\mathbf n})-TS[\rho]+E[x].
\label{eq:F}
\end{equation}
Traces include the Brillouin-zone average. $h$ is the spin-independent scalar-relativistic kinetic and external operator, real in coordinate space. With a right-handed triad $\mathbf e_1,\mathbf e_2,\mathbf e_3=\mathbf n$, $L_s=\mathbf e_s\cdot\mathbf L$ and spin quantized along $\mathbf n$, $V_{\mathbf n}=\frac12\sum_sL_s\sigma_s$; the radial shape of the coupling is absorbed in $L_s$ and held fixed. In this frame $\mathbf n$ enters through $V_{\mathbf n}$ alone. The vector $x_p=\mathrm{Tr}\,\rho O_p$ collects the charge $n(\mathbf r)$ and magnetization $m_s(\mathbf r)$, $E$ is the Hartree and exchange-correlation energy, $v=\partial E/\partial x$, and $K=\partial^2E/\partial x^2$ is symmetric. A collinear functional depends on $n$ and $m_3$, so $K$ vanishes on $m_1,m_2$; a noncollinear one depends on $|\mathbf m|$. The collinear self-consistent solution at $\xi=0$ is $x_0,v_0$. Expansions in $\xi$ are taken to converge; for the band free energy at small $\xi$, $T>0$ or a gap is sufficient.

For a given potential, $H=h+\xi V_{\mathbf n}+v\cdot O$ has levels $\varepsilon_i$ with Fermi occupations $f_i$, and the band free energy at fixed $N$ is
\begin{equation}
F_b(v,\xi)=\sum_if_i\varepsilon_i-TS=\Omega(\mu)+\mu N,\qquad \Omega=-kT\sum_i\ln\bigl(1+e^{(\mu-\varepsilon_i)/kT}\bigr).
\end{equation}
Second variation obtains the levels for $v=v_0$ by diagonalizing $\varepsilon^0_i\delta_{ij}+\xi\langle i|V_{\mathbf n}|j\rangle$ among the scalar-relativistic eigenstates, a unitary change of basis when all of them are kept. With $d=x_{\rm out}(v_0,\xi)-x_0$ the density change in the frozen potential, $\chi$ the independent-particle response at fixed $N$ and $A=1-\chi K$, the result is
\begin{equation}
F(\mathbf n_2)-F(\mathbf n_1)=F_b(\mathbf n_2)-F_b(\mathbf n_1)+C(\mathbf n_2)-C(\mathbf n_1),\qquad C=\tfrac12\,d\cdot KA^{-1}d+O(d^3).
\label{eq:main}
\end{equation}
The force theorem drops $\Delta C$. Whether that term is of higher order depends on the orders of $d$ and of the anisotropy, and it is not so in every case.

Both derivations use two derivatives of $F_b$. Since $\partial\Omega/\partial\varepsilon_i=f_i$, $\partial\Omega/\partial\mu=-\sum f_i$ and $\delta\varepsilon_i=\delta H_{ii}$, the $\delta\mu$ terms of $\Omega+\mu N$ cancel when $\sum f_i=N$, and $\delta F_b=\mathrm{Tr}\,\rho\,\delta H$:
\begin{equation}
\partial F_b/\partial v=x_{\rm out},\qquad \partial F_b/\partial\xi=\langle V_{\mathbf n}\rangle .
\label{eq:HFey}
\end{equation}
For the second derivative, the first-order part of $[H,\rho]=0$ gives $(\varepsilon_i-\varepsilon_j)\delta\rho_{ij}=(f_i-f_j)\delta H_{ij}$, and the diagonal is $\delta\rho_{ii}=f_i'(\delta H_{ii}-\delta\mu)$ with $f'=df/d\varepsilon<0$. For $\delta H=O_q\delta v_q$, the condition $\mathrm{Tr}\,\delta\rho=0$ fixes $\delta\mu=a_q\delta v_q/D$, where $a_q=-\sum f_i'O_{q,ii}$ and $D=-\sum f_i'$. Hence
\begin{equation}
\chi_{pq}=\sum_{ij}F_{ij}O_{p,ji}O_{q,ij}+\frac{a_pa_q}{D},\qquad F_{ij}=\frac{f_i-f_j}{\varepsilon_i-\varepsilon_j},\quad F_{ii}=f_i' .
\label{eq:chi}
\end{equation}
$\chi=\partial^2F_b/\partial v^2$ is symmetric. It is negative semidefinite: $F_{ij}\le0$, and the last term is bounded by the diagonal terms through the Cauchy--Schwarz inequality with weights $-f_i'$. Also $A^TK=K-K\chi K=KA$, so $KA$ is symmetric, and multiplying by inverses on both sides gives $KA^{-1}=(A^{-1})^TK$, so $KA^{-1}$ is symmetric.

\section{First derivation: the Harris--Foulkes functional}

Define, for an input density $x$,
\begin{equation}
F_{HF}[x]=F_b(v(x),\xi)-x\cdot v(x)+E[x].
\end{equation}
Because $\sum f\varepsilon=\mathrm{Tr}\,\rho(h+\xi V)+x_{\rm out}\cdot v$, it equals (\ref{eq:F}) when $x_{\rm out}=x$. At $x=x_0$ its last two terms contain neither $\xi$ nor $\mathbf n$, so differences of $F_{HF}[x_0]$ are differences of band sums, and $C=F-F_{HF}[x_0]$.

With $\delta v=K\delta x$ and (\ref{eq:HFey}), the three terms vary by $x_{\rm out}\cdot K\delta x$, $-v\cdot\delta x-x\cdot K\delta x$ and $v\cdot\delta x$, so
\begin{equation}
\partial F_{HF}/\partial x=K(x)\,(x_{\rm out}-x),
\end{equation}
which vanishes at self-consistency. Put $x=x_0+y$. Then $x_{\rm out}=x_0+d+\chi Ky+O(y^2)$, with $\chi$ taken at $(v_0,\xi)$, and $K(x)=K+O(y)$, so the gradient is $K(d-Ay)$ plus terms of order $y^2$ and $yd$. Integrating along $x_0+ty$, $0\le t\le1$,
\begin{equation}
F_{HF}[x_0+y]=F_{HF}[x_0]+y\cdot Kd-\tfrac12\,y\cdot KAy+\dots
\label{eq:exp}
\end{equation}
The stationary point has $Ay=d$, where the two terms give $y\cdot Kd-\frac12y\cdot Kd=\frac12d\cdot KA^{-1}d$, and the omitted terms are cubic in $d$. This is (\ref{eq:main}). In the second two-orbital case $d=-2s/\Delta$ and $\chi=-2/\Delta$, so $C=\frac12K'(4s^2/\Delta^2)/(1+2K'/\Delta)$, the error found there; in the first, $\chi=0$ at $\xi=0$ and $C=\frac12Kd^2$.

Equation (\ref{eq:exp}) covers the frozen potential $v(x)$ generated by any density $x$ near $x_0$. Freeze instead the one that is self-consistent for $\mathbf n_1$, $y_1=A^{-1}d_1$, and use one $\chi$ for both directions, which holds at leading order. Completing the square, (\ref{eq:exp}) for $\mathbf n_2$ is $F(\mathbf n_2)-\frac12(y-y_2)\cdot KA(y-y_2)$ with $y_2=A^{-1}d_2$, while $F_{HF}=F(\mathbf n_1)$ for $\mathbf n_1$. So
\begin{equation}
\Delta F_b\big|_{v(\mathbf n_1)}-\Delta F=-\tfrac12(d_2-d_1)\cdot KA^{-1}(d_2-d_1).
\label{eq:other}
\end{equation}
This has the order of $C$ but is a single quadratic form, whereas $\Delta C$ is a difference of two.

\section{Second derivation: integration over the coupling}

Follow the self-consistent solution as the coupling $\lambda$ grows from 0 to $\xi$ at fixed $\mathbf n$. With $S=-k\,\mathrm{Tr}[\rho\ln\rho+(1-\rho)\ln(1-\rho)]$, the variation of (\ref{eq:F}) is $\mathrm{Tr}\,\delta\rho\,\{H+kT\ln[\rho/(1-\rho)]\}$. At the solution $\rho=f(H)$ the logarithm is $(\mu-H)/kT$, so the variation is $\mu\,\mathrm{Tr}\,\delta\rho=0$ at fixed $N$. The explicit dependence remains: $dF/d\lambda=\langle V\rangle(v_\lambda,\lambda)$, evaluated in the self-consistent potential $v_\lambda$. By (\ref{eq:HFey}) the frozen band sum obeys the same law with $v_0$. At $\lambda=0$ neither $F$ nor $F_b$ depends on $\mathbf n$, so the first relation in (\ref{eq:main}) holds, without expansion, for
\begin{equation}
C=\int_0^\xi d\lambda\,\bigl[\langle V\rangle(v_\lambda,\lambda)-\langle V\rangle(v_0,\lambda)\bigr].
\label{eq:int}
\end{equation}
Expand in $\delta v=v_\lambda-v_0$. Both $\langle V\rangle$ and $x_{\rm out}$ are derivatives of $F_b$, and mixed derivatives commute: $\partial_v\langle V\rangle=\partial_\lambda x_{\rm out}=d'$ and $\partial_v^2\langle V\rangle=\partial_\lambda\chi=\chi'$ at $v_0$. Self-consistency, $y=d+\chi Ky$, gives $\delta v=KA^{-1}d$ up to $O(d^2)$. The integrand is therefore
\begin{equation}
d'\cdot KA^{-1}d+\tfrac12\,\delta v\cdot\chi'\delta v .
\end{equation}
Differentiate $\frac12d\cdot KA^{-1}d$ with respect to $\lambda$. The two factors $d$ give $d'\cdot KA^{-1}d$ by the symmetry of $KA^{-1}$. Since $A'=-\chi'K$, $(A^{-1})'=A^{-1}\chi'KA^{-1}$, which gives $\frac12d\cdot KA^{-1}\chi'KA^{-1}d=\frac12\delta v\cdot\chi'\delta v$. The integrand is a total derivative, $d(0)=0$, and $C=\frac12d\cdot KA^{-1}d$ again; the omitted terms, such as $d'\cdot O(d^2)$, integrate to cubic order. Physically, $C$ is the change of $\langle V\rangle$ caused by the screening potential, integrated over the coupling.

\section{What each derivation assumes}

Both are written here for a fixed operator $V$ and fixed $N$. The quadratic form for $C$ with its cubic error also needs an $E$ with a bounded third derivative near $x_0$ and an invertible $A$ on the space that $d$ reaches. Near a Stoner or orbital-ordering instability an eigenvalue of $A$ tends to zero and $C$ grows without bound in this approximation if $d$ has a component on the soft mode. The first derivation works at one value of $\xi$. It asks that $d$ be small there and that a solution exist near $x_0$, makes no use of the path from $\xi=0$, and lets $x_0$ be any reference, which yields (\ref{eq:other}). It needs the double-counting terms explicitly. The second never writes them and supplies the unexpanded relation (\ref{eq:int}). For differences between directions that relation holds with any frozen potential independent of $\mathbf n$, provided $F$ is continuous and piecewise differentiable in $\lambda$. Its expansion to the quadratic form needs a reference that is self-consistent at $\lambda=0$ and solutions that stay close to it. In a metal at $T=0$, levels crossing $\mu$ can make the density jump; the integral remains exact as long as $F$ is continuous. Neither derivation fixes the order of $d$; symmetry gives the lowest order allowed.

\section{Orders in the coupling}

The $\xi=0$ Hamiltonian $H_0=h+v_n+b\sigma_3$, with real $v_n(\mathbf r)$ and $b(\mathbf r)$, is invariant under complex conjugation $\mathcal C$ (which maps $\mathbf k$ to $-\mathbf k$) and under spin rotations about $\mathbf e_3$, among them $\mathcal R$ by $\pi$. $\mathcal C$ reverses $\mathbf L$ and $\sigma_2$; $\mathcal R$ reverses $\sigma_1$ and $\sigma_2$. The parities $(\mathcal C,\mathcal R)$ are
\begin{align}
&n,\ m_3:(+,+),\qquad m_1:(+,-),\qquad m_2:(-,-),\nonumber\\
&L_3\sigma_3:(-,+),\qquad L_1\sigma_1:(-,-),\qquad L_2\sigma_2:(+,-).
\end{align}
A derivative of $F_b$ with respect to the strengths of several operators is unchanged by a symmetry of $H_0$, so it vanishes unless the product of parities is $(+,+)$. No spatial symmetry is used.

\emph{Density.} No term of $V$ is $(+,+)$, so $F_b$, $n$ and $m_3$ have no first-order change, and $d_\parallel=O(\xi^2)$. But $L_2\sigma_2$ matches $m_1$ and $L_1\sigma_1$ matches $m_2$, so $d_\perp=O(\xi)$ is allowed. In a test model with random hopping and potential, the longitudinal first derivative has a norm below $10^{-6}$ eV$^{-1}$, while the transverse one has norm $0.635$ eV$^{-1}$.

\emph{Signal.} From (\ref{eq:HFey}) and (\ref{eq:chi}), $F_b^{(2)}=\frac12\xi^2\chi_{VV}$, where $a_V=0$ and the cross terms between different $s$ have odd parity. Let $P_{ab}=\chi(L_a\sigma_1,L_b\sigma_1)$ for Cartesian $a,b$, equal to the $\sigma_2$ response by a $\pi/2$ spin rotation, and $Z_{ab}=\chi(L_a\sigma_3,L_b\sigma_3)$. Using $e_{1a}e_{1b}+e_{2a}e_{2b}=\delta_{ab}-n_an_b$,
\begin{equation}
F_b^{(2)}=\tfrac18\xi^2\bigl[\mathrm{tr}P+\mathbf n\cdot(Z-P)\mathbf n\bigr].
\label{eq:second}
\end{equation}
At third order, multiplying out the ten triples leaves $L_1\sigma_1,L_2\sigma_2,L_3\sigma_3$ as the one $(+,+)$ product, with form $T_{abc}e_{1a}e_{2b}n_c$. The $\pi/2$ rotation $\sigma_1\to\sigma_2$, $\sigma_2\to-\sigma_1$ gives $T_{abc}=-T_{bac}$, and the antisymmetric part of $e_{1a}e_{2b}$ is $\frac12\epsilon_{abd}n_d$, so this term is also quadratic in $\mathbf n$. A quadratic form invariant under the cubic group is a multiple of $\mathbf n^2=1$. A uniaxial anisotropy can start at $\xi^2$; a cubic one cannot start before $\xi^4$.

\emph{Collinear functional.} $K$ sees $d_\parallel$ alone, so $C=O(\xi^4)$, two orders above a uniaxial anisotropy. Replacing $\chi$ by its $\xi=0$ value $\chi_0$ costs a relative $O(\xi^2)$, since two $(+,+)$ operators and one term of $V$ never multiply to $(+,+)$. The algebra of (\ref{eq:second}) makes $d_\parallel^{(2)}(\mathbf r)$ quadratic in $\mathbf n$ with $\mathbf r$-dependent coefficients, which cubic symmetry does not force to be isotropic point by point. $C$ is then quartic in $\mathbf n$, a form that can be anisotropic in a cubic crystal, and $\Delta C$ has the order of the signal. There the theorem rests on a prefactor, not on a power of $\xi$.

\emph{Noncollinear functional.} For a local $E=\int e(n,|\mathbf m|)$, $|\mathbf m|\simeq m_3+m_\perp^2/2m_3$ gives $K_\perp=b/m_0$, negative where the exchange field favours the moment. A rigid rotation by a small angle $\phi$ makes $\delta m_1=\phi m_0$ and $\delta v=\phi b=K\delta m_1$, and the rotated potential returns the rotated density, so $\chi_0Kg=g$ for $g=m_0$ and $A$ is singular. Solving $Ay=d$ requires $d\cdot Kg=\int b\,d_1=0$, because $Kg$ is the null vector of $A^T$. From $[H_0,\sigma_2]=b[\sigma_3,\sigma_2]=-2ib\sigma_1$ follows $(b\sigma_1)_{ji}=\frac i2(\varepsilon_j-\varepsilon_i)(\sigma_2)_{ji}$, and (\ref{eq:chi}) gives
\begin{equation}
\chi(b\sigma_1,V)=-\tfrac i2\sum_{ij}(f_i-f_j)(\sigma_2)_{ji}V_{ij}=-\tfrac i2\langle[V,\sigma_2]\rangle=\tfrac12\langle L_1\sigma_3-L_3\sigma_1\rangle=0,
\end{equation}
using $[\sigma_1,\sigma_2]=2i\sigma_3$; the last operator is odd under $\mathcal C$. For $m_2$ the result is $\frac12\langle L_2\sigma_3-L_3\sigma_2\rangle$, which also vanishes: the first term is odd under $\mathcal C$, the second under $\mathcal R$. The rotation is not driven at first order, and adding a multiple of $g$ to $y$ leaves $\frac12d\cdot Ky$ unchanged. At second order a torque is possible unless $\mathbf n$ is a symmetry axis, so this case is restricted to such axes. Assume $b/m_0<0$ everywhere and write $K_\perp=-W^2$ with $W$ positive. Then $KA^{-1}=-W^2(1+\chi_0W^2)^{-1}=-W(1+W\chi_0W)^{-1}W$, and $-W\chi_0W$ is symmetric with the eigenvalues of $\chi_0K$. If none exceeds the value 1 of the rotation, $C=O(\xi^2)\le0$ at leading order. Like (\ref{eq:second}) it is quadratic in $\mathbf n$, so it competes with a uniaxial anisotropy. The product of $m_1$, $m_2$ and $L_3\sigma_3$ is $(+,+)$, so using $\chi_0$ here costs a relative $O(\xi)$.

\section{Fixed electron number and the basis}

Let $\mu_0$ be the $\xi=0$ chemical potential, $N_0=\sum f_i$ the count at $\mu_0$ with the coupling on, and $\delta N=N_0-N=O(\xi^2)$ because the number operator is $(+,+)$. With $\Omega'=-N_0$ and $\Omega''=-D$ at $\mu_0$,
\begin{equation}
\Omega(\mu)+\mu N\simeq\Omega(\mu_0)+\mu_0N-\delta N\,\delta\mu-\tfrac12D\,\delta\mu^2,
\end{equation}
stationary at $\delta\mu=-\delta N/D$, so $F_b=\Omega(\mu_0)+\mu_0N+\delta N^2/2D$. In a metal the difference of $\Omega(\mu_0)$ therefore equals that of $F_b$ up to $O(\xi^4)$. The sum $\sum f\varepsilon-TS$ at frozen $\mu_0$ is $\Omega(\mu_0)+\mu_0N_0$ and carries the extra $\mu_0\delta N$, of order $\xi^2$ and dependent on the choice of energy zero. The entropy is not stationary by itself; the parity rule removes its first order, and omitting $TS$ can cost $O(\xi^2)$. Truncating the second-variation basis deletes terms $F_{ij}|V_{ij}|^2$ from $\chi_{VV}$, also an $O(\xi^2)$ error. In a cubic crystal these second-order errors are isotropic, and those in the anisotropy start at $\xi^4$.

\section{A $d$-band example}

The model has five $d$ orbitals per site, round Slater--Koster hoppings $(dd\sigma,dd\pi,dd\delta)=(-0.5,0.3,-0.1)$ eV, second neighbours scaled by $0.3$, $N=7$, $kT=0.1$ eV, and $E=4\pi\int[\frac U2(n-N/4\pi)^2-\frac I4m^2]\,d\Omega$ on the angular density, with $U=2$ eV, $I=1$ eV and $m^2=m_3^2$ or $|\mathbf m|^2$. It omits $s,p$ states, radial relaxation, anharmonic terms of $E$ and dipolar anisotropy, and the $k$ mesh is part of its definition. Self-consistent energies come from (\ref{eq:F}), and the formula for $C$ uses the full $d$ with $\chi_0$. Energies are per site.

The square monolayer ($16\times16$) has moment $3.000$, a filled majority band, and the largest transverse eigenvalue of $\chi_0K$ is 1. Doubling $\xi$ from $0.005$ eV gives exponents $2.03$ for the band anisotropy, $3.99$ for the collinear $\Delta C$ and $1.82$ for the noncollinear one; the numerical check requires each to lie within $0.25$ of the derived order. At $\xi=0.005$ eV the collinear $C(z)$ is $2.2667\times10^{-7}$ meV against the formula's $2.2666\times10^{-7}$ meV.

At $\xi=0.06$ eV the force theorem gives $F(x)-F(z)=0.0261$ meV ($4.19\times10^{-24}$ J), an easy axis normal to the layer. Adding $\Delta C=-0.00093$ meV (the formula gives the same two digits) yields the collinear self-consistent $0.0252$ meV, so the correction is $-3.7\%$ of that value. A $32\times32$ mesh gives $0.0246$ meV, $6\%$ below the $16\times16$ band value, a larger change than $\Delta C$. The grand potential gives $0.0264$ meV. The fixed-$\mu$ sum adds $1.31684\times0.00147435$ eV $=1.9415$ meV, giving $1.968$ meV, and moving the zero by 5 eV adds $7.372$ meV, giving $9.340$ meV. Omitting $TS$ gives $0.106$ meV, and keeping 9 of 10 states gives $-0.122$ meV, the wrong sign.

Three features show that order counting does not fix sizes at finite $\xi$. First, the second-order coefficients $\frac12\chi_{VV}$ are $-1.8893$ and $-1.8840$ eV$^{-1}$, and their difference $0.005271$ eV$^{-1}$ is $0.3\%$ of either. The $\xi^2$ term, $0.0036\times0.005271$ eV $=0.0190$ meV, misses $27\%$ of the band value, and every error is measured against this small signal.

Second, the potential self-consistent along $z$ gives $0.0119$ meV, an error of $-0.0133$ meV or $-53\%$ of $0.0252$ meV, although its exponent is $3.99$. By (\ref{eq:other}) the error is $-[C(z)+C(x)-d_z\cdot KA^{-1}d_x]$. Scaling the small-$\xi$ values by $12^4=20736$ gives $C(z)\approx0.0047$ and $C(x)\approx0.0036$ meV, which partly cancel in $\Delta C$ and add here to $0.0083$ meV. The remaining $0.0050$ meV belongs to the cross term and to higher orders in $\xi$, which are not separated here.

Third, the noncollinear correction at $\xi=0.005$ eV is $(-7.93+5.36)\times10^{-5}=-2.57\times10^{-5}$ meV, the difference $C(x)-C(z)$ of two values that are both negative, as derived. Relative to $0.005^2\times0.005271$ eV $=1.32\times10^{-4}$ meV this is about $-20\%$. Pure $\xi^2$ scaling by 144 would give $-0.0037$ meV at $0.06$ eV, but the computed value is $+0.00082$ meV, $3.1\%$ of the noncollinear anisotropy $0.0269$ meV. The formula gives $+0.00052$ meV, so the parts of $d$ beyond first order in $\xi$ already reverse the sign, with a size $37\%$ below the computed one. The small net value is a cancellation between orders in this model and does not support the theorem for this functional.

For the simple cubic lattice ($6^3$ mesh, collinear) the second-order coefficient is $-1.7283$ eV$^{-1}$ along both $[001]$ and $[111]$, and the band anisotropy and $\Delta C$ have exponents $3.99$ and $3.97$. Their ratio $\Delta C/\Delta F_b$ is $0.134$, $0.132$ and $0.126$ at $\xi=0.01$, $0.02$ and $0.06$ eV, and does not fall as $\xi$ decreases. At $0.06$ eV, $F(111)-F(001)=(-1.80-0.23)\times10^{-3}=-2.03\times10^{-3}$ meV, with $\Delta C=-2.27\times10^{-4}$ meV against the formula's $-2.29\times10^{-4}$ meV.

\section*{Numerical output}
Output:
\begin{verbatim}
dd sigma, pi, delta: -0.5, 0.3, -0.1 eV; second-neighbour scale 0.3
U 2.0 eV, I 1.0 eV, N 7.0, kT 0.1 eV, example xi 0.06 eV
low symmetry: |dx/dxi| longitudinal: 8.89331e-11 1/eV
low symmetry: |dx/dxi| transverse: 0.635248 1/eV
monolayer 16x16: M 2.99996 electrons, mu0 1.31684 eV, D 2.10718 1/eV
largest transverse eigenvalue of chi K: 1 
second-order coefficients z, x, x-z: -1.889314, -1.884043, 0.005271 1/eV
monolayer exponents from xi = 0.005 and 0.01 eV
exponent in xi, band MAE: 2.03015 
exponent in xi, longitudinal |d|, axis x: 1.99684 
exponent in xi, transverse |d|, axis x: 0.995743 
exponent in xi, collinear scf - band: 3.98566 
exponent in xi, noncollinear scf - band: 1.82389 
exponent in xi, potential scf along z, error: 3.9926 
exponent in xi, grand potential - band: 4.01296 
exponent in xi, dN(x)-dN(z) at mu0: 1.99956 
exponent in xi, fixed-mu sum - band: 1.99957 
exponent in xi, T dS: 2.00588 
exponent in xi, truncation error, 9 of 10 states: 1.9995 
xi 0.005 eV, col z: C scf 2.2667e-07, formula 2.2666e-07 meV
xi 0.005 eV, col x: C scf 1.7227e-07, formula 1.7226e-07 meV
xi 0.005 eV, ncol z: C scf -5.3554e-05, formula -5.3466e-05 meV
xi 0.005 eV, ncol x: C scf -7.9278e-05, formula -7.9329e-05 meV
monolayer example, xi 0.06 eV, MAE = F(x) - F(z)
  second-order formula: 0.0189759 meV
  force theorem: 0.0261265 meV
  scf collinear: 0.0251997 meV
  collinear correction: -0.000926826 meV
  its formula: -0.000932866 meV
  scf noncollinear: 0.0269496 meV
  noncollinear correction: 0.000823046 meV
  its formula: 0.000516554 meV
  potential scf along z: 0.0119457 meV
  grand potential at mu0: 0.0263724 meV
  fixed-mu sum: 1.96785 meV
  fixed-mu sum, zero moved by 5 eV: 9.33961 meV
  sum f eps without T S: 0.105738 meV
  9 of 10 states: -0.122073 meV
  force theorem, converted: 4.18593e-24 J
  dN(x)-dN(z) at mu0: 0.00147435 electrons
  collinear correction / MAE: -0.0367792 
  noncollinear correction / MAE: 0.0305402 
monolayer 32x32: M 2.99996 electrons, mu0 1.31714 eV, D 2.13663 1/eV
  force theorem, 32x32: 0.0245522 meV
cubic 6x6x6: M 2.99994 electrons, mu0 1.29343 eV, D 1.75718 1/eV
cubic second-order coefficient, both axes: -1.72829 1/eV
cubic exponents from xi = 0.01 and 0.02 eV, MAE = F(111) - F(001)
exponent in xi, cubic band MAE: 3.98902 
exponent in xi, cubic collinear correction: 3.97025 
cubic correction / band MAE at xi 0.01, 0.02, 0.06 eV: 0.1339, 0.1322, 0.1257
cubic xi 0.06 eV: band -1.80285e-03, scf -2.02940e-03 meV
cubic xi 0.06 eV: correction -2.26553e-04, formula -2.28528e-04 meV
finished without a failed check
\end{verbatim}
